# Composition and relaxation of a SiGe film from two lattice constants: verification in Python

```python
# Result under test: for a flat cubic (001) film with a stress-free surface,
#   a0 = (a_perp + D*a_par)/(1 + D),   D = 2*C12/C11,
#   x = (a0 - a_si)/(a_ge - a_si),     R = (a_par - a_si)/(a0 - a_si).
# a_par, a_perp: measured in-plane and perpendicular lattice constants (nm);
# a0: lattice constant of the unstressed alloy; x: Ge fraction (Vegard);
# R: degree of relaxation (0 coherent, 1 fully relaxed).
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, fsolve, least_squares

a_par, a_perp, D = 0.5450, 0.5530, 0.77
a_si = round(physical_constants["lattice parameter of silicon"][0] * 1e9, 4)
a_ge = 0.5658                       # room-temperature input, four figures


def free_constant(par, perp, ratio=D):
    return (perp + ratio * par) / (1 + ratio)


def ge_fraction(a_free):
    return (a_free - a_si) / (a_ge - a_si)


def relaxation(par, a_free):
    return (par - a_si) / (a_free - a_si)


a0 = free_constant(a_par, a_perp)
x = ge_fraction(a0)
R = relaxation(a_par, a0)
e_par, e_perp = a_par / a0 - 1, a_perp / a0 - 1

# Full cubic stiffness, Voigt order xx, yy, zz, yz, xz, xy (GPa, rough scale)
c11, c44 = 165.0, 79.0
c12 = D * c11 / 2
stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
stiffness[:3, :3] += c12
held, free = [0, 1, 5], [2, 3, 4]


def surface_relaxed_strain(exx, eyy, gxy):
    """Strain with zero traction on the (001) surface."""
    strain = np.zeros(6)
    strain[held] = exx, eyy, gxy
    strain[free] = np.linalg.solve(stiffness[np.ix_(free, free)],
                                   -stiffness[np.ix_(free, held)] @ strain[held])
    return strain


def energy_density(par, a_free):
    e = par / a_free - 1
    s = surface_relaxed_strain(e, e, 0.0)
    return 0.5 * s @ stiffness @ s


# Forward model (x, R) -> lattice constants, inverted by a root search
def misfit_to_data(unknowns):
    frac, rel = unknowns
    a_free = (1 - frac) * a_si + frac * a_ge
    par = a_si + rel * (a_free - a_si)
    e = par / a_free - 1
    perp = a_free * (1 + surface_relaxed_strain(e, e, 0.0)[2])
    return [1e3 * (par - a_par), 1e3 * (perp - a_perp)]


root, _, flag, message = fsolve(misfit_to_data, [0.5, 0.5], xtol=1e-12,
                                full_output=True)
assert np.max(np.abs(misfit_to_data(root))) < 1e-8, message
assert np.allclose(root, [x, R], atol=1e-7)
assert round(100 * x) == 28 and round(100 * R) == 30

# Unequal strains along [110] and [1-10]: only their mean sets e_perp
e1, e2 = -0.009, -0.006
tilted = surface_relaxed_strain((e1 + e2) / 2, (e1 + e2) / 2, e1 - e2)
assert abs(tilted[2] + D * (e1 + e2) / 2) < 1e-12

# Rounding of the data: extremes compared with the linear error formulas
half_digit = 0.00005
corners = []
for s1, s2 in itertools.product((-1, 1), repeat=2):
    par, perp = a_par + s1 * half_digit, a_perp + s2 * half_digit
    free_a = free_constant(par, perp)
    corners.append((ge_fraction(free_a), relaxation(par, free_a)))
half_range = np.ptp(np.array(corners), axis=0) / 2
dx = half_digit / (a_ge - a_si)
dR = half_digit * (1 - R * D / (1 + D) + R / (1 + D)) / (a0 - a_si)
assert np.allclose(half_range, [dx, dR], rtol=0.02)

# Energy of the uniform misfit strain relative to a coherent film of the same
# alloy; the strain energy of the dislocations themselves is left out
energy_ratio = energy_density(a_par, a0) / energy_density(a_si, a0)
assert abs(energy_ratio - (1 - R) ** 2) < 1e-10

# Misfit dislocations: Burgers vector a/2[101], line along [1-10]
across_line = np.array([1, 1, 0]) / np.sqrt(2)
edge_part = a_si * np.array([0.5, 0, 0.5]) @ across_line
spacing = a_si * a_par / (2 * np.sqrt(2) * (a_par - a_si))
# Atomic planes normal to that direction: distinct projections of fcc points
points = [np.array(p) / 2 for p in itertools.product(range(-3, 4), repeat=3)
          if sum(p) % 2 == 0]
rows = np.unique(np.round([p @ across_line for p in points], 9))
row_step = np.min(np.diff(rows))
assert abs(row_step * a_si - edge_part) < 1e-8
length = 1.0e6
extra_rows = (np.floor(length / (row_step * a_si))
              - np.floor(length / (row_step * a_par)))
assert abs(length / extra_rows / spacing - 1) < 2 / extra_rows

# Keating diamond lattice, lengths in units of its own free lattice constant.
# For this strain its nonlinearity is purely geometric: third-order elastic
# constants, which change the size of the correction in a real crystal, are absent.
corners4 = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
pairs = np.triu_indices(4, 1)


def keating_terms(edges, shift, bend):
    bonds = corners4 * np.asarray(edges) / 4 + shift
    dots = bonds @ bonds.T
    return np.concatenate([np.diag(dots) - 3 / 16,
                           np.sqrt(2 * bend) * (dots[pairs] + 1 / 16)])


def keating_ratio(bend, h=1e-3):
    """2*C12/C11 from finite differences of the lattice energy."""
    def energy(ex, ez):
        return np.sum(keating_terms([1 + ex, 1, 1 + ez], 0, bend) ** 2)
    k11 = (energy(0, h) + energy(0, -h) - 2 * energy(0, 0)) / h**2
    k12 = (energy(h, h) - energy(h, -h) - energy(-h, h)
           + energy(-h, -h)) / (4 * h**2)
    return 2 * k12 / k11


bend = brentq(lambda b: keating_ratio(b) - D, 0.05, 0.95)


def keating_perp(par, a_free):
    """Relax the height of the cell and the sublattice shift."""
    p = par / a_free
    fit = least_squares(lambda v: 100 * keating_terms([p, p, v[0]], v[1:], bend),
                        [1.0, 0.01, -0.01, 0.01], jac="3-point",
                        xtol=1e-15, ftol=1e-15, gtol=1e-15)
    assert np.max(np.abs(fit.x[1:])) < 1e-6
    return a_free * fit.x[0]


def linear_error(strain):
    return keating_perp(a0 * (1 + strain), a0) - a0 * (1 - D * strain)


atomistic_perp = keating_perp(a_par, a0)
assert abs(atomistic_perp - a_perp) < 1e-4
error_ratio = linear_error(e_par) / linear_error(e_par / 2)
assert 3.8 < error_ratio < 4.2      # departure is of second order in strain
a0_nonlinear = brentq(lambda a: keating_perp(a_par, a) - a_perp, 0.547, 0.552)

# Other neglected effects, with rough typical inputs
bowing = 0.0027                     # nm, a0 lowered by bowing*x*(1-x)
x_bowed = brentq(lambda f: a_si + f * (a_ge - a_si) - bowing * f * (1 - f) - a0,
                 0, 1)
D_ge = 0.75
a0_alloy_D = free_constant(a_par, a_perp, (1 - x) * D + x * D_ge)
a_other = 0.5455                    # nm, in-plane constant along other <110>
par_mean = (a_par + a_other) / 2
a0_uneven = free_constant(par_mean, a_perp)
heating, alpha_si, alpha_ge = 500.0, 3.7e-6, 6.7e-6
alpha_film = (1 - x) * alpha_si + x * alpha_ge
hot_si = a_si * (1 + alpha_si * heating)
hot_par = hot_si * a_par / a_si     # fixed dislocation array
hot_free = a0 * (1 + alpha_film * heating)
R_growth = (hot_par - hot_si) / (hot_free - hot_si)

wrong_perp = ge_fraction(a_perp)
wrong_mean = ge_fraction((2 * a_par + a_perp) / 3)
wrong_coherent = ge_fraction(free_constant(a_si, a_perp))

print(f"in-plane lattice constant: {a_par:.4f} nm")
print(f"perpendicular lattice constant: {a_perp:.4f} nm")
print(f"D = 2*C12/C11: {D:.2f}")
print(f"Si and Ge lattice constants: {a_si:.4f}, {a_ge:.4f} nm")
print(f"free alloy lattice constant a0: {a0:.5f} nm")
print(f"a0 - a_Si: {a0 - a_si:.5f} nm")
print(f"in-plane strain: {100 * e_par:.3f} percent")
print(f"perpendicular strain: {100 * e_perp:.3f} percent")
print(f"Ge content (Vegard): {100 * x:.2f} percent")
print(f"relaxation R: {100 * R:.2f} percent")
print(f"root search, Ge and R: {100*root[0]:.2f}, {100*root[1]:.2f} percent")
print(f"assumed rounding error of each constant: {half_digit:.5f} nm")
print(f"largest error of Ge content: {100 * dx:.2f} percentage points")
print(f"largest error of R: {100 * dR:.2f} percentage points")
print(f"wrong Ge content, a_perp used as a0: {100 * wrong_perp:.1f} percent")
print(f"wrong Ge content, simple mean as a0: {100 * wrong_mean:.1f} percent")
print(f"wrong Ge content, coherence assumed: {100*wrong_coherent:.1f} percent")
print(f"uniform misfit strain energy relative to coherent film: {energy_ratio:.3f}")
print(f"edge part of Burgers vector: {edge_part:.4f} nm")
print(f"mean misfit dislocation spacing: {spacing:.1f} nm")
print(f"extra Si planes counted in 1 mm: {extra_rows:.0f}")
print(f"Keating bond-bending ratio fitted to D: {bend:.4f}")
print(f"Keating perpendicular constant: {atomistic_perp:.6f} nm")
print(f"linear-law error ratio, full/half strain: {error_ratio:.3f}")
print(f"geometric nonlinearity only (Keating), Ge: {100*ge_fraction(a0_nonlinear):.2f} percent")
print(f"geometric nonlinearity only (Keating), R: {100*relaxation(a_par, a0_nonlinear):.2f} percent")
print(f"rough bowing parameter: {bowing:.4f} nm")
print(f"Ge content with bowing: {100 * x_bowed:.1f} percent")
print(f"rough D of Ge: {D_ge:.2f}")
print(f"Ge content with alloy D: {100 * ge_fraction(a0_alloy_D):.2f} percent")
print(f"R with alloy D: {100 * relaxation(a_par, a0_alloy_D):.2f} percent")
print(f"trial constant along other <110>: {a_other:.4f} nm")
print(f"Ge content, unequal relaxation: {100*ge_fraction(a0_uneven):.2f} percent")
print(f"mean R, unequal relaxation: {100*relaxation(par_mean, a0_uneven):.2f} percent")
print(f"rough growth temperature above room: {heating:.0f} K")
print(f"rough mean expansion, Si and Ge: {alpha_si:.1e}, {alpha_ge:.1e} 1/K")
print(f"R at growth temperature: {100 * R_growth:.2f} percent")
print("all tests passed")
```

Printed output:

```
in-plane lattice constant: 0.5450 nm
perpendicular lattice constant: 0.5530 nm
D = 2*C12/C11: 0.77
Si and Ge lattice constants: 0.5431, 0.5658 nm
free alloy lattice constant a0: 0.54952 nm
a0 - a_Si: 0.00642 nm
in-plane strain: -0.822 percent
perpendicular strain: 0.633 percent
Ge content (Vegard): 28.28 percent
relaxation R: 29.60 percent
root search, Ge and R: 28.28, 29.60 percent
assumed rounding error of each constant: 0.00005 nm
largest error of Ge content: 0.22 percentage points
largest error of R: 0.81 percentage points
wrong Ge content, a_perp used as a0: 43.6 percent
wrong Ge content, simple mean as a0: 20.1 percent
wrong Ge content, coherence assumed: 24.6 percent
uniform misfit strain energy relative to coherent film: 0.496
edge part of Burgers vector: 0.1920 nm
mean misfit dislocation spacing: 55.1 nm
extra Si planes counted in 1 mm: 18156
Keating bond-bending ratio fitted to D: 0.2854
Keating perpendicular constant: 0.552975 nm
linear-law error ratio, full/half strain: 3.988
geometric nonlinearity only (Keating), Ge: 28.34 percent
geometric nonlinearity only (Keating), R: 29.53 percent
rough bowing parameter: 0.0027 nm
Ge content with bowing: 30.8 percent
rough D of Ge: 0.75
Ge content with alloy D: 28.34 percent
R with alloy D: 29.53 percent
trial constant along other <110>: 0.5455 nm
Ge content, unequal relaxation: 28.76 percent
mean R, unequal relaxation: 32.93 percent
rough growth temperature above room: 500 K
rough mean expansion, Si and Ge: 3.7e-06, 6.7e-06 1/K
R at growth temperature: 28.56 percent
all tests passed
```
